# Rashba coupling alone opens no gap in a one-mode wire

Suppose a ballistic quantum wire is to carry one right-moving and one left-moving channel with opposite spins. If Rashba coupling is expected to open the required gap by itself, the device is designed without a magnetic field. The gate is then tuned to the supposed gap, and two channels conduct there instead of one. Conversely, a dip in the zero-field conductance may be read as a measure of the Rashba strength when it has another cause.

## The belief and its appeal

Let the wire lie along \(x\), and let the electric field responsible for Rashba coupling point along \(z\). With one transverse mode, constant mass \(m\) and constant coupling \(\alpha\), the Hamiltonian without a magnetic field is

\[
H_0=\frac{\hbar^2k^2}{2m}+\alpha k\sigma_y+V(x),\qquad k=-i\frac{d}{dx}.
\]

The spin-orbit axis is \(y\), and \(V\) is independent of spin. For \(V=0\) the energies, sorted into an upper and a lower branch, are

\[
E_\pm=\frac{\hbar^2k^2}{2m}\pm\alpha|k| .
\]

The lower branch has two minima and a peak at \(k=0\), with the upper branch above it. This resembles an avoided crossing, and within each branch the spin is tied to the sign of \(k\). The belief that Rashba coupling has opened a gap is therefore understandable. But the branches touch at \(k=0\), and the cusp in \(|k|\) is produced by the sorting. Followed at fixed spin, the bands are two smooth parabolas that cross.

## A rotation removes the coupling

Define

\[
k_{\rm so}=\frac{m\alpha}{\hbar^2},\qquad E_{\rm so}=\frac{m\alpha^2}{2\hbar^2}.
\]

Since \(\sigma_y^2=1\) and \(k\) commutes with \(\sigma_y\),

\[
\frac{\hbar^2}{2m}(k+k_{\rm so}\sigma_y)^2
=\frac{\hbar^2k^2}{2m}+\alpha k\sigma_y+E_{\rm so}.
\]

Hence

\[
H_0=\frac{\hbar^2}{2m}(k+k_{\rm so}\sigma_y)^2-E_{\rm so}+V(x).
\]

Now write \(\psi=U\varphi\) with \(U=e^{-ik_{\rm so}x\sigma_y}\). Differentiating the product gives

\[
k(U\varphi)=U(k-k_{\rm so}\sigma_y)\varphi ,
\]

so that \(U^\dagger(k+k_{\rm so}\sigma_y)U=k\). The potential commutes with \(U\), and therefore

\[
U^\dagger H_0U=\frac{\hbar^2k^2}{2m}+V(x)-E_{\rm so}.
\]

The spectrum is that of the wire without Rashba coupling, lowered by \(E_{\rm so}\). Hard walls do not spoil this, because \(\psi\) vanishes wherever \(\varphi\) does. With periodic boundary conditions over a length \(L\), however, \(\psi(L)=\psi(0)\) becomes \(\varphi(L)=e^{ik_{\rm so}L\sigma_y}\varphi(0)\). Unless \(k_{\rm so}L\) is a multiple of \(2\pi\), the coupling survives in this boundary condition.

For \(V=0\) and spin \(\sigma=\pm1\) along \(y\), the bands and velocities are

\[
E_\sigma=\frac{\hbar^2(k+\sigma k_{\rm so})^2}{2m}-E_{\rm so},\qquad
v_\sigma=\frac{\hbar(k+\sigma k_{\rm so})}{m}.
\]

At every energy above \(-E_{\rm so}\), each spin supplies one right mover and one left mover. The number of right movers is two, just as without Rashba coupling.

## What a perpendicular field changes

Let a magnetic field along \(x\) add \((\Delta/2)\sigma_x\), where \(\Delta=|g|\mu_BB\) and the sign of \(g\) is absorbed in the field direction. Because \(\sigma_x\) anticommutes with \(\sigma_y\), moving it through an exponential reverses the exponent:

\[
U^\dagger\sigma_xU=\sigma_xe^{-2ik_{\rm so}x\sigma_y}
=\cos(2k_{\rm so}x)\,\sigma_x+\sin(2k_{\rm so}x)\,\sigma_z .
\]

The last step uses \(\sigma_x\sigma_y=i\sigma_z\). The rotation has turned a uniform field into a helix of period \(\pi/k_{\rm so}\). The helix couples plane waves whose wavevectors differ by \(2k_{\rm so}\), including the states at \(\pm k_{\rm so}\), which are degenerate in the rotated frame. In the original frame these are the two states at \(k=0\).

In the original frame the spin-dependent part squares to \(\alpha^2k^2+\Delta^2/4\), since the cross terms cancel. It has zero trace, so its eigenvalues are the two square roots. With \(\varepsilon=\hbar^2k^2/2m\),

\[
E_\pm=\varepsilon\pm\sqrt{\alpha^2k^2+\Delta^2/4}.
\]

At \(k=0\) the energies are \(\pm\Delta/2\). To find which modes exist at energy \(E\), square \(E-\varepsilon\) and use \(\alpha^2k^2=4E_{\rm so}\varepsilon\):

\[
\varepsilon^2-(2E+4E_{\rm so})\varepsilon+E^2-\frac{\Delta^2}{4}=0 .
\]

Squaring keeps both bands. A positive root gives a pair of real wavevectors \(\pm k\) with opposite velocities; a negative root gives decaying waves.

For \(|E|<\Delta/2\), the product of the roots is negative, so there is one positive root and one right mover. For \(E>\Delta/2\), both roots are positive and there are two right movers. For \(E<-\Delta/2\), the roots have equal signs, and they are real if

\[
E\ge E_b=-E_{\rm so}-\frac{\Delta^2}{16E_{\rm so}} .
\]

If \(\Delta<4E_{\rm so}\), their sum is positive between \(E_b\) and \(-\Delta/2\), and this interval has two right movers. With rising energy the count is then 0, 2, 1, 2. If \(\Delta>4E_{\rm so}\), the sum is negative everywhere below \(-\Delta/2\). No mode exists there, and the count is 0, 1, 2.

The helical gap is thus a partial gap: one pair of modes is removed and another remains. Its width \(\Delta\) does not depend on \(\alpha\). Rashba coupling supplies the opposite spins. In the lower band the spin is antiparallel to the vector with \(x\) and \(y\) components \((\Delta/2,\alpha k)\), so

\[
\langle\sigma_y\rangle=-\frac{\alpha k}{\sqrt{\alpha^2k^2+\Delta^2/4}} .
\]

The states at \(k\) and \(-k\) share \(s_x\) and have opposite \(s_y\). Their squared spin overlap is \((1+s_x^2-s_y^2)/2=s_x^2\), or

\[
P=\frac{\Delta^2/4}{\alpha^2k^2+\Delta^2/4}.
\]

Without Rashba coupling \(P=1\): the Zeeman field still leaves an interval with one pair of modes, but their spins are equal.

## The direction of the field

"Perpendicular" refers to the spin-orbit axis, not to the wire. A field along the wire is suitable. A field along \(y\) is not, because \(\sigma_y\) commutes with \(U\) and merely shifts the two parabolas by \(\pm\Delta/2\). They still cross, at \(k=-\Delta/(2\alpha)\). The count is 0, 1, 2, and the two movers on the first step have the same spin.

For a field at angle \(\theta\) to \(y\), the vertical separation of the bands is

\[
2\sqrt{\left(\alpha k+\tfrac{\Delta}{2}\cos\theta\right)^2+\tfrac{\Delta^2}{4}\sin^2\theta},
\]

with minimum \(\Delta|\sin\theta|\). The energy window can be narrower, since the minimum of the upper band and the peak of the lower band need not occur at the same \(k\).

## Numbers for a wire

Take \(m=0.015\) electron masses, \(\alpha=80\) meV nm, \(|g|=40\) and \(B=0.30\) T. With \(\hbar^2/2m=2540\) meV nm²,

\[
k_{\rm so}=\frac{80}{2\times2540}=0.01575\ {\rm nm^{-1}},\qquad
E_{\rm so}=\frac{80^2}{4\times2540}=0.630\ {\rm meV}.
\]

The rotation was tested on a 1000 nm wire with hard walls and an off-centre potential bump 0.3 meV high. On a grid of 2 nm spacing, the lowest twelve levels with and without Rashba coupling differed by \(E_{\rm so}\), with a largest deviation of 0.0006 meV.

The field gives \(\Delta=0.695\) meV, equivalent to 8.06 K. This is below \(4E_{\rm so}=2.52\) meV, so the two-mode region is interrupted. The band bottom lies at

\[
E_b=-0.630-\frac{0.695^2}{16\times0.630}=-0.678\ {\rm meV},
\]

and the window runs from \(-0.347\) to \(0.347\) meV. At its centre there are two right movers without the field and one with it.

At \(E=0\) the roots are

\[
\varepsilon_\pm=2E_{\rm so}\pm\sqrt{4E_{\rm so}^2+\Delta^2/4}
=2.567,\ -0.047\ {\rm meV}.
\]

The positive root gives \(k=\pm0.0318\) nm⁻¹, \(\langle\sigma_y\rangle=\mp0.991\) and \(P=0.018\). The negative root gives \(\kappa=\sqrt{0.047/2540\ {\rm nm^2}}\), a decay length of about 232 nm.

Now confine the field to 1000 nm of wire with sharp ends, keeping \(\alpha\) the same in the field-free leads. At \(E=0\), the transmission summed over both incoming channels is 0.998 for the perpendicular field and 1.856 for a parallel field of equal strength. The second value falls short of 2 without any gap. After the rotation, one spin meets a barrier and the other a well, each of size \(\Delta/2\). For lead kinetic energy \(T_0=E_{\rm so}\) and kinetic energy \(T_1=E_{\rm so}\mp\Delta/2\) inside, matching plane waves at both ends gives

\[
\mathcal T=\left[1+\frac{(T_0-T_1)^2}{4T_0T_1}\sin^2(qL)\right]^{-1},
\qquad q=\frac{\sqrt{2mT_1}}{\hbar}.
\]

The two spins contribute 0.879 and 0.977, whose sum is 1.856. Removing Rashba coupling while keeping \(\Delta\), \(L\) and the lead kinetic energy fixed also gives 1.856. At this energy and field strength, the loss of a whole channel requires both the coupling and the perpendicular field component.

The blocked channel leaks with probability \(7.2\times10^{-4}\). The factor \(e^{-2\kappa L}=1.8\times10^{-4}\) gives the dependence on length but not the prefactor, which depends on matching at the ends.

For \(\Delta<4E_{\rm so}\), as here, ideal contacts and unit transmission of each mode give, at temperature \(T\) and chemical potential \(\mu\),

\[
G=\frac{e^2}{h}\left[2F(E_b)-F(-\Delta/2)+F(\Delta/2)\right],\quad
F(E)=\frac{1}{1+e^{(E-\mu)/k_BT}} .
\]

Each term is a step in the mode number, averaged over the thermal energy distribution. At the window centre, \(G\) is 1.00, 1.03 and 1.29 \(e^2/h\) at 0.1, 1.0 and 4.2 K. The dip, measured as the largest fall of \(G\) while \(\mu\) rises, is 1.00, 0.61 and 0.00 \(e^2/h\) deep. At 4.2 K it has disappeared to the printed accuracy, although \(\Delta/k_B\) is almost twice that temperature.

## The model and a real wire

These round parameters lie in the rough regime of a gated InSb nanowire with strong Rashba coupling; they do not describe a particular device. Coupling and confinement are chosen independently here, which a real wire does not allow. With a bulk Rashba coefficient of about 5 \(e\) nm², \(\alpha=80\) meV nm needs a uniform field of about 16 mV/nm, a drop of about 1.6 V over 100 nm. Such a field presses the electrons against a surface and confines them along \(z\) far more strongly than the soft, symmetric confinement assumed below. A real wire has further transverse modes, coupled by the term \(-\alpha k_y\sigma_x\). At \(k=0\) this term can be removed by a second rotation, now about \(x\) and progressing along \(y\). In a harmonic ground state with density proportional to \(e^{-y^2/l^2}\), that rotation multiplies the average of \(\sigma_y\) by the factor

\[
\langle\cos(2k_{\rm so}y)\rangle=e^{-k_{\rm so}^2l^2}.
\]

For a transverse quantum of 20 meV, \(l=15.9\) nm and the factor is 0.939. The effective coupling near \(k=0\) becomes 75.1 meV nm, and the minima lie 0.563 meV below the crossing, 11% less than \(E_{\rm so}\). The zero-field crossing survives. A field along \(x\) still splits it by 0.695 meV, while the Zeeman term of a field along \(z\) gives 0.652 meV. The latter value omits the orbital effect of the field. Including it in the same harmonic model changes the splitting at \(k=0\) to about 0.38 or 0.92 meV, depending on the sign of \(g\).

Nonparabolicity can matter as much. In a two-band estimate, a kinetic energy \(K\) raises the mass by the fraction \(2K/E_g\), with a rough band gap \(E_g=240\) meV. Assume the same soft confinement in both transverse directions, so that the confinement energy is 20 meV. If 0.015 is taken as the bulk band-edge mass, the rise is about 17% when all of this energy is kinetic, as between hard walls, and about 8% in a harmonic confinement, where half of it is kinetic. A triangular surface well at 16 mV/nm has a parabolic zero-point energy of about 200 meV, a third of it kinetic; the rise is then several times larger and beyond this first-order estimate. At fixed \(\alpha\), \(E_{\rm so}\) rises in the same proportion. If 0.015 is already the subband mass, motion along the wire changes the velocity mass \(\hbar k/v\) by about 2% and the curvature mass by about 6%. For a round wire with this 20 meV harmonic confinement in an axial field, the estimated orbital shift is 0.03 meV and common to both spins, so it moves the window without changing its width.

The assumption of clean transport over 1000 nm is demanding. Disorder and electron interactions are absent from the model, which gives no estimate of their effect on the conductance. Reflection at a potential step can lower the conductance without a gap, so a dip alone does not identify a helical window. Within this model, a helical window must close as the field goes to zero or turns onto the spin-orbit axis. The numerical output below gives the remaining values for this example.

## Computed values

```
mass: 0.015 electron masses
Rashba strength alpha: 80.0 meV nm
|g|: 40 (no unit)
magnetic field: 0.30 T
transverse quantum: 20.0 meV
field region length: 1000 nm
rough bulk band gap: 240 meV
hbar^2/2m: 2540.0 meV nm^2
k_so: 0.01575 1/nm
spin helix period pi/k_so: 199.5 nm
E_so: 0.6299 meV
finite wire, largest error of -E_so shift: 6.0e-04 meV
Zeeman splitting = helical window: 0.6946 meV
helical window / k_B: 8.06 K
window edges: -0.3473 and 0.3473 meV
limit 4 E_so for two minima: 2.5197 meV
field at which Delta = 4 E_so: 1.088 T
band bottom, perpendicular field: -0.6778 meV
below window, E = -0.5125 meV: right movers (number) no field 2, perpendicular 2
window centre, E = 0.0000 meV: right movers (number) no field 2, perpendicular 1
above window, E = 0.6946 meV: right movers (number) no field 2, perpendicular 2
parallel field, band bottoms: -0.9772, -0.2826 meV
45 deg field, smallest vertical separation: 0.4912 meV
45 deg field, energy window: 0.4813 meV
remaining pair at E=0, k: +/-0.03179 1/nm
<sigma_y> right, left mover: -0.9908, 0.9908
squared spin overlap of the pair: 0.0183 (no unit)
transmission at E=0, perpendicular field: 0.9983 (no unit)
transmission at E=0, parallel field: 1.8560 (no unit)
transmission, no Rashba, same kinetic energy: 1.8560
decay length 1/kappa of blocked channel: 232.5 nm
exp(-2 kappa L): 1.84e-04 (no unit)
leakage of blocked channel: 7.21e-04 (no unit)
fitted leakage exponent / (-2 kappa): 0.9993
T = 0.1 K: G at window centre 1.0000 e^2/h, dip depth 1.0000 e^2/h
T = 1.0 K: G at window centre 1.0342 e^2/h, dip depth 0.6073 e^2/h
T = 4.2 K: G at window centre 1.2875 e^2/h, dip depth 0.0000 e^2/h
transverse oscillator length: 15.94 nm
alpha with many subbands: 75.12 meV nm
reduction factor exp(-(k_so l)^2): 0.9390 (no unit)
depth of minima with many subbands: 0.5627 meV
many subbands, splitting at k=0, field x: 0.6946 meV
many subbands, splitting at k=0, field z: 0.6522 meV
cyclotron energy: 2.315 meV
orbital shift, axial field, round wire: 0.0335 meV
mass change from motion along wire: 2.1 %
mass change from confinement energy: 16.7 %
```
